**Carbon-vacancy density from the low-injection hole lifetime in n-type 4H-SiC**

The program evaluates $N=1/(\sigma_p v\tau)$, where $N$ is the density of filled carbon vacancies, $\sigma_p$ their hole-capture cross section, $v$ the mean thermal hole speed and $\tau$ the bulk hole lifetime. For $\sigma_p=10^{-14}$ cm², $\tau=10$ µs, 300 K and a hole mass of one electron mass, it prints $N=9.3\times10^{11}$ cm⁻³. It asserts that simulated random flights agree with capture at the mean speed and not at the root-mean-square speed, and that velocity-space quadrature reproduces the isotropic and anisotropic mean speeds. A Fermi–Dirac integral is asserted to confirm the non-degenerate electron density. The injection-dependent lifetime and its first correction are compared with a three-charge-state rate matrix that includes electron emission, and the low-injection limit with a time integration of the rate equations. The surface loss rate of a 100 µm layer is compared with the lowest eigenvalue of a discretized diffusion operator. The output shows that surfaces with a recombination velocity of 1000 cm/s shorten the 10 µs bulk lifetime to 4.6 µs, which would make a naive reading overstate $N$ by a factor of 2.2.

## Verification by program

```python
"""
Result under test: filled carbon vacancies of density N in n-type 4H-SiC limit
the low-injection hole lifetime to tau = 1/(sigma_p * v * N), therefore
N = 1/(sigma_p * v * tau).
sigma_p : cross section for hole capture by the doubly negative vacancy
v       : mean thermal hole speed, sqrt(8 k T / (pi m))
n0      : free-electron density in the dark;  p : excess-hole density
Charge states of the vacancy: 2- (filled), 1- and 0.
Lengths are in cm and times in s unless a name says otherwise.
Material parameters are rough typical or trial values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq

# ---------------- inputs ----------------
T = 300.0
T_hot = 450.0
tau_target = 10e-6
sigma_p2 = 1e-14        # hole capture by 2-
sigma_p1 = 5e-15        # hole capture by 1- (trial)
sigma_n1 = 1e-15        # electron capture by 1- (trial)
sigma_n1_slow = 1e-16   # slow electron recapture (trial)
sigma_n0 = 1e-15        # electron capture by 0 (trial)
n0 = 1e15
mass_hole = 1.0
mass_perp, mass_par = 0.6, 1.7
mass_electron, valleys = 0.39, 3
depth_a, depth_b = 0.65, 0.50   # eV to free an electron from 2- and from 1-
gap = 3.26                      # eV
mobility_hole = 100.0           # cm2/Vs
thickness = 100e-4
surface_velocity = 1000.0
B_rad, C_auger = 1.5e-12, 5e-31


def kT_eV(temp):
    return const.k * temp / const.e


def mean_speed(mass, temp):
    return 100 * np.sqrt(8 * const.k * temp / (np.pi * mass * const.m_e))


def band_density(mass, count, temp):
    x = mass * const.m_e * const.k * temp / (2 * np.pi * const.hbar**2)
    return 2 * count * x**1.5 * 1e-6


v_p = mean_speed(mass_hole, T)
v_n = mean_speed(mass_electron, T)
N = 1 / (sigma_p2 * v_p * tau_target)
N_C = band_density(mass_electron, valleys, T)
N_V = band_density(mass_hole, 1, T)
fermi_depth = kT_eV(T) * np.log(N_C / n0)
n_a = N_C * np.exp(-depth_a / kT_eV(T))
n_b = N_C * np.exp(-depth_b / kT_eV(T))
p_a = N_V * np.exp(-(gap - depth_a) / kT_eV(T))

# ---------------- random flights: the mean speed sets the capture rate -------
# Unit mean path, unit transverse area, 400 centres per unit volume.
rng = np.random.default_rng(7)
trials, segments, centres, box_length = 20000, 100, 800, 2.0
disc_area = 1 / 400
survivors = 0
for _ in range(trials // 1000):
    speeds = np.linalg.norm(rng.standard_normal((1000, segments, 3)), axis=2)
    path = speeds.mean(axis=1) / np.sqrt(8 / np.pi)
    xyz = rng.random((3, 1000, centres))
    in_disc = (xyz[0] - 0.5)**2 + (xyz[1] - 0.5)**2 < disc_area / np.pi
    hit = in_disc & (xyz[2] * box_length < path[:, None])
    survivors += np.count_nonzero(~hit.any(axis=1))
survival = survivors / trials
survival_mean = np.exp(-1.0)
rms_over_mean = np.sqrt(3 * np.pi / 8)
survival_rms = np.exp(-rms_over_mean)
# the statistical standard error is about 0.0034
assert abs(survival - survival_mean) < 0.014
assert abs(survival - survival_rms) > 0.015


# ---------------- thermal speed, isotropic and anisotropic -------------------
def speed_by_quadrature(m_perp, m_par):
    """Mean speed in units of sqrt(kT/m_e) from the velocity distribution."""
    def integrand(w, u):
        weight = m_perp * u * np.exp(-m_perp * u * u / 2)
        weight *= 2 * np.sqrt(m_par / (2 * np.pi)) * np.exp(-m_par * w * w / 2)
        return np.hypot(u, w) * weight
    return dblquad(integrand, 0, 12, 0, 12, epsabs=1e-8, epsrel=1e-8)[0]


unit_speed = 100 * np.sqrt(const.k * T / const.m_e)
assert abs(speed_by_quadrature(1.0, 1.0) * unit_speed / v_p - 1) < 1e-5
angular = quad(lambda z: np.sqrt((1 - z*z) / mass_perp + z*z / mass_par), 0, 1)[0]
v_aniso = mean_speed(1.0, T) * angular
direct = speed_by_quadrature(mass_perp, mass_par) * unit_speed
assert abs(direct / v_aniso - 1) < 1e-5

# ---------------- Fermi level from the Fermi-Dirac integral ------------------
kT_J = const.k * T
dos_factor = valleys * (2 * mass_electron * const.m_e * kT_J)**1.5
dos_factor /= 2 * np.pi**2 * const.hbar**3
eta = -fermi_depth / kT_eV(T)
fd = quad(lambda e: np.sqrt(e) / (np.exp(e - eta) + 1), 0, 50, limit=200)[0]
n_fermi_dirac = dos_factor * fd * 1e-6
assert abs(n_fermi_dirac / n0 - 1) < 1e-3
assert n_a / n0 < 1e-3 and n_b / n0 < 1e-3


# ---------------- kinetics of the three charge states ------------------------
def rates(p, n, s_n1):
    """Hole captures, electron captures and electron emissions, per centre."""
    a, c = sigma_p2 * v_p * p, sigma_p1 * v_p * p
    b, d = s_n1 * v_n * n, sigma_n0 * v_n * n
    return a, b, c, d, s_n1 * v_n * n_a, sigma_n0 * v_n * n_b


def lifetime_matrix(p, s_n1):
    a, b, c, d, emit_a, emit_b = rates(p, n0 + p, s_n1)
    matrix = np.array([[-(a + emit_a), b, 0.0],
                       [a + emit_a, -(b + c + emit_b), d],
                       [1.0, 1.0, 1.0]])
    f2, f1, f0 = np.linalg.solve(matrix, [0.0, 0.0, 1.0])
    return p / (N * (a * f2 + c * f1))


def lifetime_formula(p, s_n1):
    a, b, c, d, _, _ = rates(p, n0 + p, s_n1)
    return tau_target * (1 + a / b + a * c / (b * d)) / (1 + c / b)


for s in (sigma_n1, sigma_n1_slow):
    for ratio in (1e-4, 1e-2, 1e-1, 1.0):
        full = lifetime_matrix(ratio * n0, s)
        assert abs(lifetime_formula(ratio * n0, s) / full - 1) < 2e-3
p_small = 1e-3 * n0
a, b, c, d, _, _ = rates(p_small, n0 + p_small, sigma_n1)
first_order = (a - c) / b
exact_shift = lifetime_matrix(p_small, sigma_n1) / tau_target - 1
assert abs(exact_shift / first_order - 1) < 0.03

# ---------------- decay in time with charge neutrality -----------------------
p_start = 1e-4 * n0


def decay(t_us, y):
    p, f1, f0 = y[0] * p_start, y[1], y[2]
    f2 = 1 - f1 - f0
    n = n0 + p + N * (f1 + 2 * f0)
    a, b, c, d, emit_a, emit_b = rates(p, n, sigma_n1)
    upper = (a + emit_a) * f2 - b * f1
    lower = (c + emit_b) * f1 - d * f0
    dp = -N * (a * f2 + c * f1) / p_start
    return [1e-6 * dp, 1e-6 * (upper - lower), 1e-6 * lower]


run = solve_ivp(decay, (0, 30), [1.0, 0.0, 0.0], method="Radau",
                t_eval=[10.0, 30.0], rtol=1e-8, atol=1e-11)
assert run.success
tau_decay_us = 20 / np.log(run.y[0, 0] / run.y[0, 1])
assert abs(tau_decay_us / (tau_target * 1e6) - 1) < 2e-3

# ---------------- surfaces of the epilayer -----------------------------------
D = mobility_hole * kT_eV(T)
biot = surface_velocity * thickness / (2 * D)
x_root = brentq(lambda x: x * np.sin(x) - biot * np.cos(x), 1e-6, np.pi / 2)
surface_rate = D * (2 * x_root / thickness)**2
cells = 400
h = thickness / cells
diagonal = np.full(cells, 2 * D / h**2)
edge = 1 / (1 / surface_velocity + h / (2 * D))
diagonal[[0, -1]] = D / h**2 + edge / h
lowest = eigvalsh_tridiagonal(diagonal, np.full(cells - 1, -D / h**2),
                              select="i", select_range=(0, 0))[0]
assert abs(lowest / surface_rate - 1) < 1e-3
tau_effective = 1 / (1 / tau_target + surface_rate)
N_naive = 1 / (sigma_p2 * v_p * tau_effective)

# ---------------- other neglected effects ------------------------------------
N_hot = 1 / (sigma_p2 * mean_speed(mass_hole, T_hot) * tau_target)
n_a_hot = band_density(mass_electron, valleys, T_hot)
n_a_hot *= np.exp(-depth_a / kT_eV(T_hot))
tau_rad = 1 / (B_rad * n0)
tau_auger = 1 / (C_auger * n0**2)


def show(label, value, unit="", form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", T, "K")
show("target hole lifetime", tau_target * 1e6, "us")
show("hole cross section of V(2-)", sigma_p2, "cm2")
show("hole mass", mass_hole, "m_e")
show("mean hole speed", v_p, "cm/s", ".4g")
show("VACANCY DENSITY N", N, "cm-3")
show("N if sigma_p = 3e-15 cm2", N * sigma_p2 / 3e-15, "cm-3")
show("N if sigma_p = 3e-14 cm2", N * sigma_p2 / 3e-14, "cm-3")
show("radius of capture disc", np.sqrt(sigma_p2 / np.pi) * 1e7, "nm")
show("mean path before capture", 1 / (N * sigma_p2), "cm")
show("vacancy spacing N^(-1/3)", N**(-1 / 3) * 1e4, "um")
show("random flights: survival", survival, "", ".4f")
show("survival expected, mean speed", survival_mean, "", ".4f")
show("survival expected, rms speed", survival_rms, "", ".4f")
show("electron density n0", n0, "cm-3")
show("electron mass per valley", mass_electron, "m_e")
show("number of valleys", valleys, "", "d")
show("mean electron speed", v_n, "cm/s")
show("conduction-band density N_C", N_C, "cm-3")
show("E_C - E_F", fermi_depth, "eV")
print(f"electron depths in V(2-), V(-): {depth_a:.2f}, {depth_b:.2f} eV")
show("n_a", n_a, "cm-3")
show("n_b", n_b, "cm-3")
show("V(-)/V(2-) in the dark", n_a / n0)
show("hole-emission density p_a (gap 3.26 eV)", p_a, "cm-3", ".1e")
show("compensation 2N/n0", 2 * N / n0)
show("decay time from rate equations", tau_decay_us, "us", ".4f")
print(f"trial sigma: p by V(-) {sigma_p1:.0e}, n by V(0) {sigma_n0:.0e} cm2")
for s in (sigma_n1, sigma_n1_slow):
    for ratio in (1e-4, 1e-2, 1e-1):
        tau_us = lifetime_matrix(ratio * n0, s) * 1e6
        print(f"lifetime, p/n0={ratio:.0e}, sigma_n1={s:.0e} cm2: {tau_us:.2f} us")
print(f"anisotropic masses perp, par: {mass_perp}, {mass_par} m_e")
show("mean speed, anisotropic", v_aniso, "cm/s")
show("N, anisotropic mass", N * v_p / v_aniso, "cm-3")
show("N, rms speed used instead", N / rms_over_mean, "cm-3")
show("N at 450 K, same sigma_p", N_hot, "cm-3")
show("V(-)/V(2-) in the dark at 450 K", n_a_hot / n0)
print(f"trial B, C: {B_rad:.1e} cm3/s, {C_auger:.0e} cm6/s")
show("radiative lifetime", tau_rad * 1e6, "us")
show("Auger lifetime", tau_auger, "s")
show("layer thickness W", thickness * 1e4, "um")
show("surface velocity S, each face", surface_velocity, "cm/s", ".0f")
show("hole mobility", mobility_hole, "cm2/Vs")
show("hole diffusivity D", D, "cm2/s")
show("S W/(2D)", biot)
show("root x of x tan x = S W/(2D)", x_root, "", ".4f")
show("surface-limited lifetime", 1e6 / surface_rate, "us")
show("bulk and surface lifetime together", tau_effective * 1e6, "us")
show("N misread from that lifetime", N_naive, "cm-3")
show("overstatement factor", N_naive / N)
print("tests ok")
```

Output:

```
temperature: 300 K
target hole lifetime: 10 us
hole cross section of V(2-): 1e-14 cm2
hole mass: 1 m_e
mean hole speed: 1.076e+07 cm/s
VACANCY DENSITY N: 9.29e+11 cm-3
N if sigma_p = 3e-15 cm2: 3.1e+12 cm-3
N if sigma_p = 3e-14 cm2: 3.1e+11 cm-3
radius of capture disc: 0.564 nm
mean path before capture: 108 cm
vacancy spacing N^(-1/3): 1.02 um
random flights: survival: 0.3689
survival expected, mean speed: 0.3679
survival expected, rms speed: 0.3378
electron density n0: 1e+15 cm-3
electron mass per valley: 0.39 m_e
number of valleys: 3
mean electron speed: 1.72e+07 cm/s
conduction-band density N_C: 1.83e+19 cm-3
E_C - E_F: 0.254 eV
electron depths in V(2-), V(-): 0.65, 0.50 eV
n_a: 2.21e+08 cm-3
n_b: 7.31e+10 cm-3
V(-)/V(2-) in the dark: 2.21e-07
hole-emission density p_a (gap 3.26 eV): 3.6e-25 cm-3
compensation 2N/n0: 0.00186
decay time from rate equations: 10.0005 us
trial sigma: p by V(-) 5e-15, n by V(0) 1e-15 cm2
lifetime, p/n0=1e-04, sigma_n1=1e-15 cm2: 10.00 us
lifetime, p/n0=1e-02, sigma_n1=1e-15 cm2: 10.32 us
lifetime, p/n0=1e-01, sigma_n1=1e-15 cm2: 13.47 us
lifetime, p/n0=1e-04, sigma_n1=1e-16 cm2: 10.03 us
lifetime, p/n0=1e-02, sigma_n1=1e-16 cm2: 12.51 us
lifetime, p/n0=1e-01, sigma_n1=1e-16 cm2: 21.59 us
anisotropic masses perp, par: 0.6, 1.7 m_e
mean speed, anisotropic: 1.22e+07 cm/s
N, anisotropic mass: 8.2e+11 cm-3
N, rms speed used instead: 8.56e+11 cm-3
N at 450 K, same sigma_p: 7.59e+11 cm-3
V(-)/V(2-) in the dark at 450 K: 0.00177
trial B, C: 1.5e-12 cm3/s, 5e-31 cm6/s
radiative lifetime: 667 us
Auger lifetime: 2 s
layer thickness W: 100 um
surface velocity S, each face: 1000 cm/s
hole mobility: 100 cm2/Vs
hole diffusivity D: 2.59 cm2/s
S W/(2D): 1.93
root x of x tan x = S W/(2D): 1.0668
surface-limited lifetime: 8.5 us
bulk and surface lifetime together: 4.59 us
N misread from that lifetime: 2.02e+12 cm-3
overstatement factor: 2.18
tests ok
```
